# Orbital-Specific Virtuals, Union Pair Domains, and Compactness Against PAOs and PNOs, part 2

Each pair of localized electrons is to get its own small virtual space, a pair domain. The setting is a closed-shell molecule with a restricted Hartree–Fock reference, real orbitals and frozen core, in Hartree atomic units (one hartree is two rydberg). Indices $i,j,k$ denote localized valence occupied orbitals and $a,b$ canonical virtual orbitals with energies $\varepsilon_a$; $f_{ij}$ is the occupied Fock matrix and $K^{ij}_{ab}=(ia|jb)$. The MP2 amplitudes $X^{ij}$ and energy $E$ obey

$$K^{ij}_{ab}+(\varepsilon_a+\varepsilon_b)X^{ij}_{ab}-\sum_k\big(f_{ik}X^{kj}_{ab}+X^{ik}_{ab}f_{kj}\big)=0, \tag{1}$$

$$E=\sum_{ij}\sum_{ab}\big(2X^{ij}_{ab}-X^{ij}_{ba}\big)K^{ij}_{ab}. \tag{9}$$

Dropping the off-diagonal $f_{ik}$ gives the semicanonical amplitudes $T^{ij}$. The orbital-specific virtuals (OSVs) of $i$ are the eigenvectors of $-T^{ii}$ with eigenvalues $t^i_1\ge t^i_2\ge\cdots\ge0$, kept above a threshold. With $P_i$ projecting onto the kept OSVs and $\|M\|^2=\sum_{ab}M_{ab}^2$,

$$\|(1-P_i)T^{ij}\|^2\le t^j_1\,\delta_i,\qquad \delta_i=\sum_{r\ \mathrm{discarded}}t^i_r . \tag{8}$$

$P$ projects both virtual indices onto the pair domain, for OSVs the union of the sets of $i$ and $j$. The overlap matrix of the joined sets has eigenvalues $1\pm\sigma$, with $\sigma$ the singular values of the overlap between the sets; eigenvalues below $10^{-4}$ are removed.

For a pair matrix $M=S+A$ (symmetric plus antisymmetric), let $\tilde M=2M-M^{\mathsf T}$, $N(M)=\sum_{ab}\tilde M_{ab}M_{ab}=\|S\|^2+3\|A\|^2$ and $D=\tilde MM^{\mathsf T}+\tilde M^{\mathsf T}M$, the pair density. Then

$$N(M-PMP)\le2\|(1-P)S\|^2+6\|(1-P)A\|^2=\mathrm{Tr}[(1-P)D]. \tag{12}$$

Pair natural orbitals (PNOs) are the eigenvectors of $D$ for $M=T^{ij}$, with eigenvalues $n$, selected by $\sqrt{n/2}$. The leading ones maximize $\mathrm{Tr}(PD)$ at fixed dimension. For $i=j$ they are the OSVs, with $\sqrt{n/2}=t$.

The example is propane in 6-31G* with spherical d functions: 58 basis functions, 10 valence orbitals, 45 virtuals, 55 pairs $i\le j$. Each OSV set serves one diagonal and nine off-diagonal pairs, so 94 OSVs give pair dimensions totalling 940 without removal.

**Q.** I still see no energy. A small amplitude error could cost a lot of energy.

**A.** A variational form of the energy settles that. Let $L$ be the linear operation in (1):

$$(LX)^{ij}_{ab}=(\varepsilon_a+\varepsilon_b)X^{ij}_{ab}-\sum_k\big(f_{ik}X^{kj}_{ab}+X^{ik}_{ab}f_{kj}\big),$$

so that (1) reads $K=-LX$. For two sets of trial amplitudes define

$$B(Y,Z)=\sum_{ij}\sum_{ab}\tilde Y^{ij}_{ab}(LZ)^{ij}_{ab}.$$

In canonical occupied orbitals $m,n$, $L$ multiplies by $\Delta=\varepsilon_a+\varepsilon_b-\varepsilon_m-\varepsilon_n$, and the orthogonal rotation of the occupied orbitals does not change the sum. Since $\Delta$ is symmetric in $a,b$, relabelling these indices shows that $B(Y,Z)=B(Z,Y)$. For $Y=Z$ the symmetric and antisymmetric parts separate, and $B(Y,Y)$ is the sum of $\Delta(S_{ab}^2+3A_{ab}^2)$. With $0<\Delta\le\Lambda$,

$$0\le B(Y,Y)\le\Lambda\sum_{ij}N(Y^{ij}),\qquad\Lambda=2(\varepsilon_{\max}^{\rm vir}-\varepsilon_{\min}^{\rm occ}). \tag{13}$$

The Hylleraas functional is

$$J[Y]=\sum_{ij}\sum_{ab}\tilde Y^{ij}_{ab}\big(2K^{ij}_{ab}+(LY)^{ij}_{ab}\big).$$

Insert $K=-LX$ and complete the square:

$$J[Y]=-2B(Y,X)+B(Y,Y)=B(Y-X,Y-X)-B(X,X).$$

Equation (9) with $K=-LX$ gives $E=-B(X,X)$. Therefore

$$J[Y]-E=B(Y-X,Y-X)\ge0. \tag{14}$$

Let $E_{\rm dom}$ be the minimum of $J$ with the amplitudes confined to the pair domains. It cannot lie above $J$ for the projected amplitudes $PXP$, which are one allowed trial. With (12) and (13),

$$0\le E_{\rm dom}-E\le J[PXP]-E\le\Lambda\sum_{ij}\mathrm{Tr}\big[(1-P)D_X^{ij}\big], \tag{15}$$

where $D_X$ is the pair density of $X$ and the sum runs over both orders of each pair. The amplitude error enters squared.

**Q.** How far is that bound from the real error?

**A.** For propane $\Lambda=8.198$ hartree. With the looser of two PNO thresholds, the right side of (15) is 30.5 millihartree and the actual error is 8.3 millihartree. With the tighter one they are 1.70 and 0.58 millihartree. The chain (15) was tested for all domains discussed below.

There is one complication. Dividing the first bound by $\Lambda$ gives a discarded weight of $0.03052/8.198=3.7\times10^{-3}$ for the coupled amplitudes $X$. For the semicanonical amplitudes $T$, from which the PNOs were made, it is $2.6\times10^{-3}$. Most of this increase is not the fault of the chosen vectors: even the best spaces of the same dimensions for $X$ would lose $3.4\times10^{-3}$. With the couplings $f_{ik}$ restored, the amplitudes have more weight outside any spaces of this size. The smaller remainder arises because the PNOs are optimal for $T$, not for $X$.

**Q.** Now another choice, projected atomic orbitals. Those need no amplitudes at all.

**A.** They need the occupied orbitals and the atomic basis. A projected atomic orbital (PAO) is a basis function $\chi_\mu$ with its occupied part removed, core included:

$$|\tilde\mu\rangle=\Big(1-\sum_{m\in\mathrm{occ}}|m\rangle\langle m|\Big)|\chi_\mu\rangle,\qquad\langle a|\tilde\mu\rangle=\langle a|\chi_\mu\rangle .$$

The second relation holds because virtual and occupied orbitals are orthogonal. In propane there are 58 PAOs in a 45-dimensional virtual space, so $58-45=13$ are redundant, one for each doubly occupied orbital. Redundancy is removed with the same numerical overlap cut as for OSVs. The PAOs are not normalized here, so the cut also drops some short vectors that are not redundant. With normalized PAOs the standard domains below would have a mean dimension of 28.8 and an error of 7.6 millihartree, in place of 27.0 and 8.6.

Each orbital is assigned the atoms on which it has a Löwdin population above 0.3 electrons. This population is twice the sum, over the atom's basis functions, of the squared orbital coefficients in the symmetrically orthogonalized basis. The occupied orbitals are Boys orbitals, which maximize the sum of squared orbital centroids. They were tested to match the ten chemical bonds one to one. The standard pair domain holds the PAOs on the atoms of both bonds. The extended domain adds the atoms bonded to these.

**Q.** Three methods with three kinds of threshold. You can make any of them win by choosing the thresholds.

**A.** That is why the energy has to fix them. PAO domains change by whole atoms, so they set the target. For OSVs and PNOs I search for the loosest threshold whose energy $E_{\rm dom}$ is at least as low. A small excess in accuracy remains, because the search stops at threshold steps of about 2.5 % and the domains change by whole vectors.

The molecule has C–C distances of 1.53 Å, C–H distances of 1.09 Å and tetrahedral angles. The full MP2 correlation energy is $-0.3939$ hartree, or $-0.7877$ rydberg. Errors are relative to this value in the same basis. With Cartesian d functions (61 basis functions) the energy is $-0.3971$ hartree, and at the same thresholds the errors in the first three rows rise by 0.2 to 1.1 millihartree. Amplitudes are counted as the squared dimension, summed over the 55 pairs $i\le j$.

| Domain | Error (millihartree) | Mean dimension | Amplitudes | Stored vectors |
|---|---|---|---|---|
| PAO, standard | 8.61 | 27.0 | 43522 | 58 |
| OSV | 8.43 | 17.1 | 16846 | 94 |
| PNO | 8.33 | 7.6 | 3586 | 416 |
| PAO, extended | 0.60 | 41.8 | 97824 | 58 |
| OSV | 0.55 | 28.7 | 48044 | 162 |
| PNO | 0.58 | 18.4 | 19368 | 1010 |

The first three rows recover 97.8 to 97.9 % of the correlation energy, and the last three 99.8 to 99.9 %. At the standard level the OSV domain has 0.63 of the PAO dimension, and the PNO domain 0.44 of the OSV dimension. At the extended level the ratios are 0.69 and 0.64. The remaining figures are in the numerical output.

**Q.** Is the order PNO, OSV, PAO a theorem?

**A.** No. What is proved is that no other space of the same dimension keeps more weight of $D$ than the PNOs do. At the dimensions of the standard OSV domains, the OSVs lose a weight of $2.1\times10^{-3}$, and PNOs would lose $0.62\times10^{-3}$. At the dimensions of the PAO domains, the figures are $3.1\times10^{-3}$ and $0.036\times10^{-3}$.

Weight is not energy, however. At nearly equal energy error, the standard PNO domains lose $2.6\times10^{-3}$, more than the OSV domains. I have no theorem that orders OSVs and PAOs. Their order here is a result for this molecule, this basis and these PAO domains.

**Q.** Where does the PNO advantage over OSVs come from?

**A.** From the off-diagonal pairs, and the thresholds show it. At the standard level the OSV threshold is $3.09\times10^{-3}$ and the PNO threshold $2.08\times10^{-3}$. For diagonal pairs the vectors and the measure are the same, so the lower threshold keeps at least as many: the ten diagonal pairs have at least 94 PNOs. That leaves at most $416-94=322$ for the 45 off-diagonal pairs, a mean of at most $322/45\approx7.2$. The OSV unions have a mean of $(940-94)/45=18.8$ there. For the two C–C bonds the numbers are 10 PNOs and 22 OSVs.

An OSV set is made from the diagonal pair of one orbital, while a PNO set is made from the amplitudes of the very pair it serves. Adjusting the length of the OSV sets to each pair would change little. Suppose each off-diagonal pair takes equally many leading OSVs from both orbitals, just enough to lose no more weight of $D$ than its PNOs do. The unions then still have a mean dimension of about 17. When the thresholds go to zero, all domains fill the 45 dimensions and the advantage disappears. The rise of the PNO-to-OSV ratio from 0.44 to 0.64 is in line with that limit.

**Q.** Does redundancy help the OSVs at the tighter threshold?

**A.** A little. There are 162 OSVs, so without removal the pair dimensions would add up to 1620. The mean of 28.73 gives $28.73\times55\approx1580$. About 40 dimensions were removed, 2.5 % of the total.

**Q.** Then PNOs win, and OSVs are a detour.

**A.** By the number of amplitudes, PNOs win clearly: at the standard level they need fewer by a factor of $16846/3586\approx4.7$. But the vectors have to be stored too, and integrals have to be transformed to them. OSVs need one set per orbital, PNOs one per pair.

Count both, with 45 coefficients per vector. At the standard level:

$$\text{OSV: }16846+94\times45=21076,\qquad\text{PNO: }3586+416\times45=22306 .$$

At the extended level the sums are $48044+162\times45=55334$ and $19368+1010\times45=64818$. By this measure the OSVs are slightly ahead. The count leaves out the matrices that orthonormalize each union. If they are stored, they add about 16000 numbers at the standard level and 47000 at the extended level. The count also leaves out the overlaps between the PNO sets of different pairs, which the couplings $f_{ik}$ require. If these are stored, they add about 23000 numbers at the standard level and 153000 at the extended level. The corresponding overlaps between the OSV sets of different orbitals add only about 4000 and 12000. With everything stored, the totals are about 41000 for OSVs and 45000 for PNOs at the standard level, and 114000 and 217000 at the extended level. Which method needs less storage therefore depends on what is kept and what is rebuilt when needed. For propane the two are close at the standard level, and at the extended level the PNO overlaps weigh heavily if they are kept.

For $n$ occupied orbitals there are $n$ OSV sets and $n(n+1)/2$ PNO sets if no pair is neglected. Neglecting remote pairs reduces the second number, and local storage shortens the vectors. Propane is too small to show either effect. The cost of solving the amplitude equations depends on the pair dimension, so there the smaller PNO domains count in full.

**Q.** Everything so far is MP2. Why should coupled cluster accept these domains?

**A.** It need not, so I checked. The coupled-cluster energy with single and double excitations (CCSD) is obtained by projecting the Schrödinger equation onto the reference. The Hamiltonian has at most two-body terms, and with Hartree–Fock orbitals the single excitations do not couple to the reference directly. What remains is

$$E_{\rm CCSD}=\sum_{ij}\sum_{ab}(2K^{ij}_{ab}-K^{ij}_{ba})\,\tau^{ij}_{ab},\qquad\tau^{ij}_{ab}=t^{ij}_{ab}+t^i_at^j_b ,$$

with doubles amplitudes $t^{ij}_{ab}$ and singles amplitudes $t^i_a$. Its value is $-0.4387$ hartree, or $-0.8774$ rydberg. I took the converged $\tau$ of the full space, projected it into each domain, and evaluated the same formula.

In the standard domains this keeps 98.5 % of the CCSD correlation energy for PAOs, 98.7 % for OSVs and 98.5 % for PNOs. In the extended domains it keeps 99.9 % for all three. Projecting the MP2 amplitudes $X$ in the same way gives fractions within about 0.3 percentage points of these.

**Q.** For the standard PAOs your projected MP2 fraction is 98.4 %, but the optimized one in the comparison was 97.8 %. Projection beats optimization?

**A.** The two numbers come from different energy expressions. Let $Y=PXP$ and $\delta=X-Y$. The linear formula (9), evaluated with $Y$, gives

$$-B(X,Y)=-B(X,X)+B(X,\delta)=E+B(X,\delta),$$

which has an error linear in $\delta$ and of no fixed sign. The functional $J[Y]$ has the error $B(\delta,\delta)$, quadratic and positive. The optimized energy is the lowest value of $J$ within the domains, but the linear value is not a value of $J$ for such a trial. Nothing therefore keeps it above the optimized energy, and here it lies between $E$ and that energy.

For the same reason, the CCSD percentages tell only how much of the energy the known amplitudes retain after projection. They do not give the error of a local CCSD calculation, in which the amplitudes would readjust within the domains.

**Q.** When would you not trust the construction?

**A.** First, when the gap is small: first-order amplitudes are then a poor guide for choosing the vectors. Second, when the coupled-cluster amplitudes differ strongly from the MP2 ones, since the domains are built from the latter. Third, when the occupied orbitals cannot be localized. The bound (8) still holds then, but nothing in it makes the OSV sets small.

The reference energies have limits of their own. They leave out core correlation, connected triple and higher excitations, and everything beyond the 6-31G* basis. The percentages say how well a domain reproduces the full virtual space of that basis, not how close the result is to experiment.

## Table of computed values

```
Propane 6-31G*: basis functions 58, virtuals 45
C-C 1.53 angstrom, C-H 1.09 angstrom
Valence orbitals 10, pairs i<=j 55
RHF energy -118.261236 hartree
MP2 canonical -0.393874 hartree
MP2 localized, full space -0.393874 hartree
MP2 correlation -0.787748 rydberg
CCSD correlation -0.438712 hartree = -0.877425 rydberg
Smallest eigenvalue of Gram matrix -T 6.8e-09
OSV bound: largest ratio actual/bound 0.552
Lambda (largest excitation energy) 8.198 hartree
--- standard PAO accuracy ---
thresholds |t|: OSV 3.09e-03, PNO 2.08e-03
PAO: recovered 97.813 %, error 8.614 mhartree
  mean pair dimension 27.02, amplitudes 43522, vectors 58
  projected amplitudes: MP2 98.39 %, CCSD 98.49 %
  lost weight 3.07e-03, PNOs of same dimension 3.56e-05
OSV: recovered 97.859 %, error 8.433 mhartree
  mean pair dimension 17.09, amplitudes 16846, vectors 94
  projected amplitudes: MP2 98.37 %, CCSD 98.66 %
  lost weight 2.09e-03, PNOs of same dimension 6.21e-04
PNO: recovered 97.884 %, error 8.333 mhartree
  mean pair dimension 7.56, amplitudes 3586, vectors 416
  projected amplitudes: MP2 98.25 %, CCSD 98.49 %
  lost weight 2.63e-03, PNOs of same dimension 2.63e-03
  error bound 30.52 mhartree
pair dimension ratios: OSV/PAO 0.633, PNO/OSV 0.443
--- extended PAO accuracy ---
thresholds |t|: OSV 8.76e-04, PNO 3.18e-04
PAO: recovered 99.847 %, error 0.602 mhartree
  mean pair dimension 41.78, amplitudes 97824, vectors 58
  projected amplitudes: MP2 99.88 %, CCSD 99.89 %
  lost weight 1.91e-04, PNOs of same dimension 1.52e-07
OSV: recovered 99.861 %, error 0.547 mhartree
  mean pair dimension 28.73, amplitudes 48044, vectors 162
  projected amplitudes: MP2 99.90 %, CCSD 99.92 %
  lost weight 1.22e-04, PNOs of same dimension 2.56e-05
PNO: recovered 99.853 %, error 0.578 mhartree
  mean pair dimension 18.36, amplitudes 19368, vectors 1010
  projected amplitudes: MP2 99.91 %, CCSD 99.94 %
  lost weight 7.74e-05, PNOs of same dimension 7.74e-05
  error bound 1.70 mhartree
pair dimension ratios: OSV/PAO 0.688, PNO/OSV 0.639
--- the two C-C bond orbitals, standard accuracy ---
leading OSV |t|: 0.05712, 0.02894, 0.02705, 0.02671, 0.01030
C-C pair: OSVs 11 + 11, union 22, PNOs 10
C-C pair: largest sigma 0.9935, smallest overlap eigenvalue 6.54e-03
```
